# Debugging a numerical check: Degenerate trap parameters in a single-level lifetime curve

```python
"""Degeneracy of a single-level Shockley-Read-Hall (SRH) lifetime curve.

Result under test: at one doping and temperature
    tau(dn) = S + D/(p0+n0+dn),  S = tn+tp,  D = tn*a + tp*b,
    a = p1-n0,  b = n1-p0,
so trap energy E, capture ratio k = tp/tn and electron lifetime tn are
fixed only up to a one-parameter family, with d = D/S:
    k = (a-d)/(d-b),  tn = S*(d-b)/(a-b).
Symbols: dn excess density; n0, p0 equilibrium densities; n1, p1 carrier
densities with the Fermi level at the trap; tp hole lifetime.
Units: eV (E from the valence band edge), cm^-3, microseconds, K.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.optimize import brentq, nnls

TEMP = 300.0
GAP = 1.12
DOS = 3e19                      # both bands, at 300 K
KT = k_boltzmann * TEMP / charge
NI2 = DOS**2 * np.exp(-GAP / KT)
P0 = 1e15
E_TRUE, K_TRUE, TN_TRUE = 0.25, 3.0, 10.0
CN = 1e-7                       # electron capture coefficient, cm^3/s
NOISE = 0.01


def levels(energy, temp=TEMP):
    kt = k_boltzmann * temp / charge
    dos = DOS * (temp / TEMP)**1.5
    return dos * np.exp(-(GAP - energy) / kt), dos * np.exp(-energy / kt)


def srh(dn, energy, ratio, tn, p0=P0):
    n1, p1 = levels(energy)
    n0 = NI2 / p0
    return tn * (p0 + p1 + dn + ratio * (n0 + n1 + dn)) / (p0 + n0 + dn)


def family(energy, s, big_d, p0=P0, temp=TEMP):
    """Capture ratio and electron lifetime that keep S and D."""
    n1, p1 = levels(energy, temp)
    a, b, d = p1 - n1 * p1 / p0, n1 - p0, big_d / s
    return (a - d) / (d - b), s * (d - b) / (a - b)


def linear_fit(dn, tau, sigma, p0=P0):
    total = p0 + NI2 / p0
    design = np.column_stack([np.ones_like(dn), total / (total + dn)])
    white = design / sigma[:, None]
    coef = np.linalg.lstsq(white, tau / sigma, rcond=None)[0]
    scale = np.array([1.0, total])
    cov = np.linalg.inv(white.T @ white) * np.outer(scale, scale)
    chi2 = np.sum((white @ coef - tau / sigma)**2)
    return coef[0], coef[1] * total, cov, chi2


# --- SRH curve against the numerically solved capture balance
N0 = NI2 / P0
N1, P1 = levels(E_TRUE)
CP = CN / K_TRUE
TRAPS = 1.0 / (CN * TN_TRUE * 1e-6)


def occupancy(n, p):
    def imbalance(f):
        electrons = CN * ((1 - f) * n - f * N1)
        holes = CP * (f * p - (1 - f) * P1)
        return (electrons - holes) / (CN * (n + p + P1))
    return brentq(imbalance, 0.0, 1.0, xtol=1e-16, rtol=1e-15)


def rate_lifetime(dn, dp):
    n, p = N0 + dn, P0 + dp
    f = occupancy(n, p)
    return 1e6 * dn / (CN * TRAPS * ((1 - f) * n - f * N1))


dn = np.geomspace(1e13, 1e16, 40)
clean = srh(dn, E_TRUE, K_TRUE, TN_TRUE)
from_rates = np.array([rate_lifetime(x, x) for x in dn])
S_TRUE = TN_TRUE * (1 + K_TRUE)
D_TRUE = TN_TRUE * (P1 - N0) + K_TRUE * TN_TRUE * (N1 - P0)
two_number = S_TRUE + D_TRUE / (P0 + N0 + dn)
assert np.allclose(from_rates, two_number, rtol=1e-9)

# --- exact family, built only from the two numbers read off the curve
sigma = NOISE * clean
s0, d0, cov0, _ = linear_fit(dn, clean, sigma)
small_d = d0 / s0
wide = np.geomspace(1e8, 1e20, 200)
reference = srh(wide, E_TRUE, K_TRUE, TN_TRUE)
table, worst = [], 0.0
for energy in (0.15, 0.20, 0.25, 0.35, 0.56, 0.75, 0.84):
    ratio, tn = family(energy, s0, d0)
    assert ratio > 0 and tn > 0
    change = np.max(np.abs(srh(wide, energy, ratio, tn) / reference - 1))
    worst = max(worst, change)
    table.append((energy, ratio, tn, ratio * tn))
assert worst < 1e-9
e_max = GAP - KT * np.log(DOS / (P0 + small_d))
assert family(e_max - 1e-4, s0, d0)[0] > 0
assert family(e_max + 1e-4, s0, d0)[0] < 0
grid = np.linspace(0.1, e_max - 1e-3, 3000)
k_min = np.min(family(grid, s0, d0)[0])
plateau = -small_d / (P0 + small_d)
assert abs(k_min / plateau - 1) < 1e-3


def energies_for_ratio(ratio):
    q = ratio * (P0 + small_d) + N0 + small_d
    upper = (q + np.sqrt(q * q - 4 * ratio * NI2)) / (2 * ratio)
    lower = NI2 / (ratio * upper)
    return [GAP - KT * np.log(DOS / x) for x in (lower, upper)]


e_100 = energies_for_ratio(100.0)
for energy in e_100:
    assert abs(family(energy, s0, d0)[0] / 100 - 1) < 1e-6

# --- allowed energies: signs of fitted lifetimes versus the inequalities
pp, nn = 3.0, 1.0               # dimensionless, weakly doped
x = np.geomspace(0.01, 100, 30)
branch_counts = []
for d in (-3.5, -2.0, -0.5, 1.5):
    allowed = []
    for n1 in np.geomspace(0.0031, 2900, 80):
        p1 = pp * nn / n1
        cols = np.column_stack([pp + p1 + x, nn + n1 + x])
        cols = cols / (pp + nn + x)[:, None]
        data = 1 + d / (pp + nn + x)
        t = np.linalg.lstsq(cols, data, rcond=None)[0]
        assert np.allclose(cols @ t, data, atol=1e-9)
        if n1 < pp:
            rule = n1 < pp + d and p1 > nn + d
        else:
            rule = n1 > pp + d and p1 < nn + d
        assert bool(np.all(t > 0)) == rule
        allowed.append(int(rule))
    branch_counts.append(int(np.sum(np.diff([0] + allowed) == 1)))
assert branch_counts == [0, 1, 2, 2]
for n1, ratio in ((0.2, nn / 0.2), (7.0, nn / 7.0), (pp, 0.3), (pp, 8.0)):
    flat = (pp + pp * nn / n1 + x + ratio * (nn + n1 + x)) / (pp + nn + x)
    assert np.ptp(flat) < 1e-12 * np.max(flat)


# --- rank of the three-parameter Jacobian and its null direction
def curve(params):
    return srh(dn, params[0] * KT, np.exp(params[1]), np.exp(params[2]))


def jacobian(params):
    columns = []
    for i in range(3):
        shifted = np.array(params, dtype=complex)
        shifted[i] += 1e-30j
        columns.append(curve(shifted).imag / 1e-30 / sigma)
    return np.column_stack(columns)


truth = np.array([E_TRUE / KT, np.log(K_TRUE), np.log(TN_TRUE)])
_, singular, vt = np.linalg.svd(jacobian(truth), full_matrices=False)
assert singular[2] < 1e-11 * singular[0] < singular[1]
h = 1e-4
plus = np.log(family(E_TRUE + h * KT, s0, d0))
minus = np.log(family(E_TRUE - h * KT, s0, d0))
tangent = np.append(1.0, (plus - minus) / (2 * h))
assert np.allclose(vt[2] / vt[2, 0], tangent, rtol=1e-5)

# --- noisy curve: fits with all three parameters free
rng = np.random.default_rng(7)
noisy = clean + sigma * rng.standard_normal(dn.size)
s_fit, d_fit, cov, chi_min = linear_fit(dn, noisy, sigma)


def damped_fit(start):
    params, damping = np.array(start, dtype=float), 1e5
    residual = (curve(params) - noisy) / sigma
    for _ in range(400):
        jac = jacobian(params)
        matrix = jac.T @ jac + damping * np.eye(3)
        trial = params - np.linalg.solve(matrix, jac.T @ residual)
        new = (curve(trial) - noisy) / sigma
        if new @ new < residual @ residual:
            params, residual = trial, new
            damping = max(damping / 5, 1e-2)
        else:
            damping = min(damping * 5, 1e12)
    return params, residual @ residual


fits = []
for start in (0.22, 0.40, 0.60, 0.80):
    params, chi2 = damped_fit([start / KT, 0.0, np.log(20.0)])
    energy, ratio, tn = params[0] * KT, np.exp(params[1]), np.exp(params[2])
    assert abs(chi2 - chi_min) < 1e-5
    assert np.allclose(family(energy, s_fit, d_fit), (ratio, tn), rtol=1e-3)
    fits.append((start, energy, ratio, tn, chi2))
assert np.ptp([row[1] for row in fits]) > 0.3
E_BAD = 0.87
unit_n = srh(dn, E_BAD, 0.0, 1.0)
unit_p = srh(dn, E_BAD, 1.0, 1.0) - unit_n
chi_bad = nnls(np.column_stack([unit_n, unit_p]) / sigma[:, None],
               noisy / sigma)[1]**2
assert chi_bad > chi_min + 100

# --- width of the family at fixed energy: formula against repetition
grad = np.array([-d0 / s0**2, 1 / s0])
sigma_d = np.sqrt(grad @ cov0 @ grad)
a, b = P1 - N0, N1 - P0
sigma_k = sigma_d * (a - b) / (small_d - b)**2
draws = []
for _ in range(3000):
    sample = clean + sigma * rng.standard_normal(dn.size)
    s_i, d_i, _, _ = linear_fit(dn, sample, sigma)
    draws.append(family(E_TRUE, s_i, d_i)[0])
sigma_k_repeat = np.std(draws)
assert abs(sigma_k_repeat / sigma_k - 1) < 0.1

# --- a second doping: lifetimes recovered, two energies remain
P0_B = 1e16
N0_B = NI2 / P0_B
clean_b = srh(dn, E_TRUE, K_TRUE, TN_TRUE, P0_B)
s_b, d_b, _, _ = linear_fit(dn, clean_b, NOISE * clean_b, P0_B)
tn_rec, tp_rec = np.linalg.solve([[1, 1], [N0_B - N0, P0_B - P0]],
                                 [s0, d0 - d_b])
assert np.allclose([tn_rec, tp_rec], [TN_TRUE, K_TRUE * TN_TRUE], rtol=1e-7)
m = d0 + tn_rec * N0 + tp_rec * P0
n1_up = (m + np.sqrt(m * m - 4 * tn_rec * tp_rec * NI2)) / (2 * tp_rec)
n1_low = NI2 * tn_rec / (tp_rec * n1_up)
pair = [GAP - KT * np.log(DOS / y) for y in (n1_low, n1_up)]
assert abs(pair[0] - E_TRUE) < 1e-6
twin_change = 0.0
for p_test in (1e14, 1e17, NI2 / 1e15):      # the last one is n-type
    one = srh(wide, E_TRUE, K_TRUE, TN_TRUE, p_test)
    two = srh(wide, pair[1], K_TRUE, TN_TRUE, p_test)
    twin_change = max(twin_change, np.max(np.abs(two / one - 1)))
assert twin_change < 1e-6
k_mid, tn_mid = family(0.56, s0, d0)
mid_b = srh(1e13, 0.56, k_mid, tn_mid, P0_B)
true_b = srh(1e13, E_TRUE, K_TRUE, TN_TRUE, P0_B)
assert mid_b > 1.5 * true_b

# --- sizes of neglected effects
f0 = N0 / (N0 + N1)
trapping = 0.0
for value in dn:
    def charge_balance(dp):
        f = occupancy(N0 + value, P0 + dp)
        return (dp - value - TRAPS * (f - f0)) / TRAPS
    dp = brentq(charge_balance, value - 1.1 * TRAPS, value + 1.1 * TRAPS)
    shift = abs(rate_lifetime(value, dp) / rate_lifetime(value, value) - 1)
    trapping = max(trapping, shift)
assert trapping < NOISE
AUGER, RADIATIVE = 1e-30, 5e-15             # rough silicon values
auger = AUGER * (P0 + dn) * (P0 + 2 * dn) * 1e-6
radiative = RADIATIVE * (P0 + dn) * 1e-6
extra = 1 / (1 / clean + auger + radiative)
s_x, d_x, _, _ = linear_fit(dn, extra, sigma)
k_biased = family(E_TRUE, s_x, d_x)[0]
surface = 2 * 1.0 / 0.02 * 1e-6             # 1 cm/s, 0.02 cm wafer
k_warm = family(E_TRUE, s0, d0, temp=TEMP + 1)[0]

print(f"kT = {KT:.5f} eV; ni = {np.sqrt(NI2):.3e} cm^-3")
print(f"gap = {GAP} eV; DOS each band = {DOS:.1e} cm^-3")
print(f"p0 = {P0:.1e}, n0 = {N0:.3e} cm^-3; T = {TEMP:.0f} K")
print(f"true E-Ev = {E_TRUE} eV, k = {K_TRUE}, tn = {TN_TRUE} us")
print(f"true-level p1 = {P1:.4e}, n1 = {N1:.4e} cm^-3")
print(f"dn range = {dn[0]:.1e} to {dn[-1]:.1e} cm^-3, {dn.size} points")
print(f"tau at ends of range = {clean[0]:.3f}, {clean[-1]:.3f} us")
print(f"S = {s0:.4f} us; D = {d0:.5e} us cm^-3")
print(f"d = D/S = {small_d:.5e} cm^-3")
print(f"low-injection limit = {s0 + d0 / (P0 + N0):.4f} us")
print("exact family: E-Ev (eV), k, tn (us), tp (us)")
for row in table:
    print("  {:.2f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print(f"largest relative curve difference = {worst:.1e}")
print(f"upper energy limit = {e_max:.4f} eV")
print(f"minimum k = {k_min:.5f}; plateau formula = {plateau:.5f}")
print(f"k = 100 at E-Ev = {e_100[0]:.4f} and {e_100[1]:.4f} eV")
print("allowed branches, p0=3 n0=1, d=-3.5,-2,-0.5,1.5:", branch_counts)
print("Jacobian singular values:", " ".join(f"{v:.2e}" for v in singular))
print(f"tangent dlnk, dlntn per kT = {tangent[1]:.4f}, {tangent[2]:.4f}")
print(f"noise = {100 * NOISE:.0f} %; noisy fit chi2 = {chi_min:.4f}")
print(f"noisy S = {s_fit:.3f} +- {np.sqrt(cov[0, 0]):.3f} us")
print(f"noisy d = {d_fit / s_fit:.4e} cm^-3; sigma_d = {sigma_d:.2e}")
print("free fits: start E, final E (eV), k, tn (us), chi2")
for row in fits:
    print("  {:.2f}  {:.4f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print(f"best chi2 at forbidden E = {E_BAD} eV: {chi_bad:.1f}")
print(f"sigma_k at true E: formula {sigma_k:.4f}, "
      f"repeats {sigma_k_repeat:.4f}")
print(f"second doping p0 = {P0_B:.1e} cm^-3")
print(f"recovered tn, tp = {tn_rec:.4f}, {tp_rec:.4f} us")
print(f"remaining energies = {pair[0]:.4f}, {pair[1]:.4f} eV")
print(f"twin curve difference, other dopings = {twin_change:.1e}")
print(f"second doping, dn=1e13: true tau = {true_b:.3f} us")
print(f"  midgap family member predicts {mid_b:.3f} us")
print(f"cn = {CN:.1e} cm^3/s; trap density = {TRAPS:.2e} cm^-3")
print(f"trapped charge changes tau (electron excess/rate) by up to {100 * trapping:.4f} %")
print(f"Auger/SRH rate at top dn = {100 * auger[-1] * clean[-1]:.2f} %")
print(f"radiative/SRH at top dn = {100 * radiative[-1] * clean[-1]:.2f} %")
print(f"k at true E if both are ignored = {k_biased:.4f}")
print(f"surface/SRH (1 cm/s, 200 um) = {100 * surface * clean[-1]:.2f} %")
print(f"carrier degeneracy = {100 * (P0 + dn[-1]) / DOS / 8**0.5:.4f} %")
print(f"k at true E if T is taken 1 K high = {k_warm:.4f}")
print(f"energy shift for trap degeneracy 2 = {1e3 * KT * np.log(2):.2f} meV")
print("all tests passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 227, in <module>
    assert np.allclose([tn_rec, tp_rec], [TN_TRUE, K_TRUE * TN_TRUE], rtol=1e-7)
AssertionError
```

The author's reading of the failure: The fault is numerical and lies in the program, in the step that recovers the two lifetimes from the second doping. The 2×2 system had one row of order 1 and one with entries near 1e5 and 1e16, so elimination pivoted on the tiny minority-carrier term and lost the electron lifetime to cancellation. The second equation is now divided by the difference in hole density before solving, which leaves its solution unchanged. No tested quantity, tolerance or case is changed.

The change:

```diff
@@ -223,6 +223,7 @@
 clean_b = srh(dn, E_TRUE, K_TRUE, TN_TRUE, P0_B)
 s_b, d_b, _, _ = linear_fit(dn, clean_b, NOISE * clean_b, P0_B)
-tn_rec, tp_rec = np.linalg.solve([[1, 1], [N0_B - N0, P0_B - P0]],
-                                 [s0, d0 - d_b])
+step_p = P0_B - P0              # scales the second equation to order one
+tn_rec, tp_rec = np.linalg.solve([[1.0, 1.0], [(N0_B - N0) / step_p, 1.0]],
+                                 [s0, (d0 - d_b) / step_p])
 assert np.allclose([tn_rec, tp_rec], [TN_TRUE, K_TRUE * TN_TRUE], rtol=1e-7)
 m = d0 + tn_rec * N0 + tp_rec * P0
```

Output now:

```
kT = 0.02585 eV; ni = 1.174e+10 cm^-3
gap = 1.12 eV; DOS each band = 3.0e+19 cm^-3
p0 = 1.0e+15, n0 = 1.377e+05 cm^-3; T = 300 K
true E-Ev = 0.25 eV, k = 3.0, tn = 10.0 us
true-level p1 = 1.8937e+15, n1 = 7.2739e+04 cm^-3
dn range = 1.0e+13 to 1.0e+16 cm^-3, 40 points
tau at ends of range = 29.046, 38.994 us
S = 40.0000 us; D = -1.10632e+16 us cm^-3
d = D/S = -2.76581e+14 cm^-3
low-injection limit = 28.9368 us
exact family: E-Ev (eV), k, tn (us), tp (us)
  0.15  125.6509  0.3158  39.6842
  0.20  18.4907  2.0523  37.9477
  0.25  3.0000  10.0000  30.0000
  0.35  0.4370  27.8353  12.1647
  0.56  0.3823  28.9363  11.0637
  0.75  0.3922  28.7311  11.2689
  0.84  2.1268  12.7927  27.2073
largest relative curve difference = 8.9e-16
upper energy limit = 0.8451 eV
minimum k = 0.38234; plateau formula = 0.38232
k = 100 at E-Ev = 0.1559 and 0.8450 eV
allowed branches, p0=3 n0=1, d=-3.5,-2,-0.5,1.5: [0, 1, 2, 2]
Jacobian singular values: 7.06e+02 2.06e+02 4.31e-14
tangent dlnk, dlntn per kT = -0.8726, 0.6544
noise = 1 %; noisy fit chi2 = 26.2173
noisy S = 39.814 +- 0.134 us
noisy d = -2.7576e+14 cm^-3; sigma_d = 3.49e+12
free fits: start E, final E (eV), k, tn (us), chi2
  0.22  0.2585  2.2619  12.2059  26.2173
  0.40  0.3996  0.3888  28.6686  26.2173
  0.60  0.6000  0.3808  28.8345  26.2173
  0.80  0.8064  0.4901  26.7187  26.2173
best chi2 at forbidden E = 0.87 eV: 4051.5
sigma_k at true E: formula 0.0193, repeats 0.0192
second doping p0 = 1.0e+16 cm^-3
recovered tn, tp = 10.0000, 30.0000 us
remaining energies = 0.2500, 0.8416 eV
twin curve difference, other dopings = 2.4e-15
second doping, dn=1e13: true tau = 11.922 us
  midgap family member predicts 28.947 us
cn = 1.0e-07 cm^3/s; trap density = 1.00e+12 cm^-3
trapped charge changes tau (electron excess/rate) by up to 0.0020 %
Auger/SRH rate at top dn = 0.90 %
radiative/SRH at top dn = 0.21 %
k at true E if both are ignored = 2.9804
surface/SRH (1 cm/s, 200 um) = 0.39 %
carrier degeneracy = 0.0130 %
k at true E if T is taken 1 K high = 3.0990
energy shift for trap degeneracy 2 = 17.92 meV
all tests passed
```
